**Spinning-wall test of second-order surface recombination**

For atoms of density \(N\) that recombine in pairs, \(dN/dt=-2kN^2\), the signal \(S=gkN^2\) obeys \(S^{-1/2}=1/(N_0\sqrt{gk})+2\sqrt{k/g}\,t\). Here \(t\) is the delay after the plasma, \(N_0\) the density at the plasma exit, \(k\) the rate constant and \(g\) the detector constant. The program integrates repeated plasma exposure and dark decay, adds counting noise, and fits the line to two runs with different \(N_0\). It asserts that both fits are acceptable, that they recover \(k\) and \(N_0\) within four standard errors, and that a single first-order decay fails. It also asserts that first-order sites with exponentially distributed rates reproduce the curve of run A. If run B lowers their number but leaves the distribution of rates unchanged, they predict a slope ratio between the runs that the data exclude. The output shows a slope ratio of 1.003 ± 0.013 and an intercept ratio of 1.925 ± 0.017, as second order requires for the model's density ratio of 1.932. Further assertions cover other reaction orders, the finite viewing window, patches with unequal \(k\), and the half-lives of well-mixed and slowly hopping atoms on a lattice. The last lines give the sizes of incomplete refill, unsubtracted background, wall heating and atomic desorption. The figure for wall heating holds for an assumed barrier of 0.2 eV, which needs a prefactor of only about 2×10⁻⁹ cm²/s. With an ordinary prefactor near 10⁻² cm²/s the barrier would be about 0.60 eV, and the same 5 K would raise the slope by about 21 %.

## Verification by program

```python
"""Spinning-wall test of second-order recombination.
Result under test: if adsorbed atoms (density N) recombine in pairs,
dN/dt = -2 k N^2, and the signal is S = g k N^2, then
    S^(-1/2) = 1/(N0 sqrt(g k)) + 2 sqrt(k/g) t
for delay t after leaving the plasma with density N0. A straight plot alone
does not prove second order; a second run at another N0 is also tested.
k: rate constant (cm2/s), g: detector constant (cm2), S: counts/s.
The signals are synthetic: integrated surface kinetics plus counting noise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import curve_fit
from scipy.stats import chi2 as chi2_law

rng = np.random.default_rng(1)

# Round model parameters for an oxygen plasma and a wall
k_true = 1.0e-12          # cm2/s
site_density = 1.0e14     # cm^-2
detector = 1.0e-12        # cm2
background = 50.0         # counts/s
count_time = 10.0         # s
temperature = 300.0       # K
pressure = 10.0           # mTorr
atom_density = 5.0e13     # cm^-3
sticking = 0.5
expose_part, detect_part, window_part = 0.25, 0.50, 0.05   # parts of a turn
delays_ms = np.array([3.0, 4.0, 6.0, 8.0, 12.0, 16.0, 20.0])

atom_mass = 15.999 * const.atomic_mass
mean_speed = 100 * np.sqrt(8 * const.k * temperature / (np.pi * atom_mass))
atom_flux = atom_density * mean_speed / 4
fill_rate = sticking * atom_flux / site_density
removal_b = fill_rate     # run B: added removal by impact in the plasma
gas_density = (pressure * 1e-3 * const.torr
               / (const.k * temperature) * 1e-6)
pair_rate = k_true * site_density


def integrate(rhs, end, start, times=None):
    return solve_ivp(rhs, (0, end), start, method="DOP853", t_eval=times,
                     rtol=1e-10, atol=1e-13)


def spinning_wall(delay, removal):
    """Repeat exposure and dark decay; return exit density and mean signal."""
    period = delay / detect_part
    t1 = (detect_part - window_part / 2) * period
    t2 = (detect_part + window_part / 2) * period
    dark_end = (1 - expose_part) * period

    def in_plasma(_, y):
        return [fill_rate * (1 - y[0]) - removal * y[0]
                - 2 * pair_rate * y[0]**2]

    def in_dark(_, y):
        return [-2 * pair_rate * y[0]**2, pair_rate * y[0]**2]

    cover = 0.5
    for _ in range(9):
        exit_cover = integrate(in_plasma, expose_part * period,
                               [cover]).y[0, -1]
        dark = integrate(in_dark, dark_end, [exit_cover, 0.0],
                         [t1, t2, dark_end])
        cover = dark.y[0, -1]
    released = site_density * (dark.y[1, 1] - dark.y[1, 0])
    return exit_cover * site_density, detector * released / (t2 - t1)


def line_fit(x, y, sigma):
    """Weighted line: intercept, slope, covariance, chi-squared."""
    w = 1 / sigma**2
    matrix = np.array([[w.sum(), (w * x).sum()],
                       [(w * x).sum(), (w * x * x).sum()]])
    cov = np.linalg.inv(matrix)
    c, m = cov @ np.array([(w * y).sum(), (w * x * y).sum()])
    return c, m, cov, (w * (y - c - m * x)**2).sum()


def density_after(n0, t):
    return n0 / (1 + 2 * k_true * n0 * t)


def steady_density(removal):
    roots = np.roots([-2 * pair_rate, -(fill_rate + removal), fill_rate])
    return site_density * roots[roots > 0][0]


# The inverse-power law for several kinetic orders, from integrated kinetics
for order in (1.5, 2.0, 3.0):
    grid = np.linspace(0, 4, 9)
    dens = integrate(lambda _, y: [-y[0]**order], 4, [1.0], grid).y[0]
    transformed = (dens**order)**(-(order - 1) / order)
    assert np.max(np.abs(np.diff(transformed, 2))) < 1e-6

# Synthetic runs
runs = {}
for name, removal in (("A", 0.0), ("B", removal_b)):
    exits, signals = np.array([spinning_wall(d * 1e-3, removal)
                               for d in delays_ms]).T
    half = window_part / (2 * detect_part)
    early = density_after(exits, delays_ms * 1e-3 * (1 - half))
    late = density_after(exits, delays_ms * 1e-3 * (1 + half))
    assert np.allclose(signals, detector * k_true * early * late, rtol=1e-6)
    assert np.isclose(exits[-1], steady_density(removal), rtol=1e-6)
    gross = rng.poisson((signals + background) * count_time)
    blank = rng.poisson(background * count_time, len(signals))
    s = (gross - blank) / count_time
    s_err = np.sqrt(gross + blank) / count_time
    y, y_err = s**-0.5, 0.5 * s_err * s**-1.5
    runs[name] = dict(s=s, s_err=s_err, y=y, y_err=y_err, n0=exits[-1],
                      fit=line_fit(delays_ms, y, y_err))

dof = len(delays_ms) - 2
limit = chi2_law.ppf(0.999, dof)
for run in runs.values():
    c, m, cov, misfit = run["fit"]
    assert misfit < limit
    run["k"] = detector * (1e3 * m)**2 / 4
    run["k_err"] = run["k"] * 2 * np.sqrt(cov[1, 1]) / m
    run["n_fit"] = 2 / (detector * 1e3 * m * c)
    run["n_err"] = run["n_fit"] * np.sqrt(
        cov[0, 0] / c**2 + cov[1, 1] / m**2 + 2 * cov[0, 1] / (c * m))
    run["beta"] = 1e3 * m / c
    run["beta_err"] = run["beta"] * np.sqrt(
        cov[0, 0] / c**2 + cov[1, 1] / m**2 - 2 * cov[0, 1] / (c * m))
    assert abs(run["k"] - k_true) < 4 * run["k_err"]
    assert abs(run["n_fit"] - run["n0"]) < 4 * run["n_err"]
    # direct nonlinear fit of the untransformed signal
    direct, _ = curve_fit(lambda t, a, b: (a + b * t)**-2, delays_ms,
                          run["s"], p0=(c, m), sigma=run["s_err"])
    assert abs(direct[1] - m) < np.sqrt(cov[1, 1])

A, B = runs["A"], runs["B"]
first_order_misfit = line_fit(delays_ms, np.log(A["s"]),
                              A["s_err"] / A["s"])[3]
assert first_order_misfit > 10 * limit


def ratio_error(index):
    a, b = A["fit"], B["fit"]
    ratio = b[index] / a[index]
    return ratio, ratio * np.sqrt(a[2][index, index] / a[index]**2
                                  + b[2][index, index] / b[index]**2)


slope_ratio, slope_ratio_err = ratio_error(1)
cut_ratio, cut_ratio_err = ratio_error(0)
density_ratio = A["n0"] / B["n0"]
assert abs(slope_ratio - 1) < 4 * slope_ratio_err
assert abs(cut_ratio - density_ratio) < 4 * cut_ratio_err

# First-order sites with exponentially distributed rates: same curve in run A
# (run B is assumed to have fewer of them, with the same distribution of rates)
beta_true = 2 * k_true * A["n0"]


def spread_first_order(n0, t):
    mean_rate = quad(lambda x: beta_true * x
                     * np.exp(-x * (1 + beta_true * t)), 0, np.inf)[0]
    return detector * n0 * mean_rate / 2


times = delays_ms * 1e-3
ideal = detector * k_true * density_after(A["n0"], times)**2
mimic_a = np.array([spread_first_order(A["n0"], t) for t in times])
mimic_b = np.array([spread_first_order(B["n0"], t) for t in times])
assert np.allclose(mimic_a, ideal, rtol=1e-6)
mimic_slope_ratio = np.ptp(mimic_b**-0.5) / np.ptp(mimic_a**-0.5)
assert np.isclose(mimic_slope_ratio, np.sqrt(density_ratio), rtol=1e-5)
assert abs(slope_ratio - mimic_slope_ratio) > 5 * slope_ratio_err


# Two equal patches whose rate constants differ tenfold: concave plot
def patch_signal(t):
    return sum(0.5 * detector * kp * (A["n0"] / (1 + 2 * kp * A["n0"] * t))**2
               for kp in (k_true * np.sqrt(10), k_true / np.sqrt(10)))


assert np.all(np.diff(patch_signal(np.linspace(0, 0.02, 21))**-0.5, 2) < 0)


def expected_misfit(signal):
    err = np.sqrt((signal + 2 * background) / count_time)
    return line_fit(delays_ms, signal**-0.5, 0.5 * err * signal**-1.5)[3]


patch_misfit = expected_misfit(patch_signal(times))
single_rate = np.log(ideal[0] / ideal[-1]) / (times[-1] - times[0])
single_signal = ideal[0] * np.exp(-single_rate * (times - times[0]))
assert np.all(np.diff(np.exp(single_rate * np.linspace(0, .02, 21) / 2), 2) > 0)
single_misfit = expected_misfit(single_signal)
assert patch_misfit > limit and single_misfit > limit


# Random encounters on a square lattice; a meeting pair leaves at once
def encounters(well_mixed, side=1500, start_cover=0.1):
    total = side * side
    pos = rng.choice(total, int(start_cover * total), replace=False)
    dx = np.array([1, -1, 0, 0, 0, 0, 0, 0])
    dy = np.array([0, 0, 1, -1, 0, 0, 0, 0])
    left = [pos.size]
    while left[-1] > 0.15 * left[0]:
        if well_mixed:
            pos = rng.integers(total, size=pos.size)
        else:
            move = rng.integers(8, size=pos.size)
            pos = ((pos // side + dx[move]) % side * side
                   + (pos % side + dy[move]) % side)
        pos = np.flatnonzero(np.bincount(pos, minlength=total) & 1)
        left.append(pos.size)
    return left[0] / np.array(left)          # N0/N after each step


def half_life_ratio(inverse):
    steps = np.arange(len(inverse))
    first, both = np.interp([2, 4], inverse, steps)
    return (both - first) / first


mixed_ratio = half_life_ratio(encounters(True))
hopping = encounters(False)
hopping_ratio = half_life_ratio(hopping)
assert abs(mixed_ratio - 2) < 0.06     # finite step and finite atom number
assert hopping_ratio > 2.1
hop_steps = np.arange(len(hopping))
step_per_ms = np.interp(1 + beta_true * times[-1], hopping,
                        hop_steps) / delays_ms[-1]


def hop_density(t_ms):
    return 1 / np.interp(t_ms * step_per_ms, hop_steps, hopping)


hop_y = ((hop_density(0.9 * delays_ms) - hop_density(1.1 * delays_ms))
         / (0.2 * delays_ms))**-0.5
hop_c, hop_m, _, _ = line_fit(delays_ms, hop_y, hop_y)
hop_departure = np.max(np.abs(hop_y / (hop_c + hop_m * delays_ms) - 1))


# Sizes of neglected effects on S^(-1/2)
def refill_shift(delay_ms):
    n_exit = spinning_wall(delay_ms * 1e-3, 0.0)[0]
    return np.sqrt((density_after(A["n0"], delay_ms * 1e-3)
                    / density_after(n_exit, delay_ms * 1e-3))**2) - 1


half = window_part / (2 * detect_part)
window_shift = np.max(np.abs(
    density_after(A["n0"], times)
    / np.sqrt(density_after(A["n0"], times * (1 - half))
              * density_after(A["n0"], times * (1 + half))) - 1))
background_shift = np.sqrt(ideal[-1] / (ideal[-1] + background)) - 1
barrier, drift, atom_binding, attempt = 0.2, 5.0, 2.0, 1e13
kt_ev = const.k * temperature / const.e
drift_shift = np.exp(0.5 * barrier / kt_ev
                     * (1 - temperature / (temperature + drift))) - 1
desorption_rate = attempt * np.exp(-atom_binding / kt_ev)

print(f"inputs: k={k_true:.1e} cm2/s, sites={site_density:.1e} cm^-2")
print(f"g={detector:.1e} cm2, background={background:.0f} counts/s, "
      f"counting {count_time:.0f} s")
print(f"gas {pressure:.0f} mTorr, {temperature:.0f} K; O atoms "
      f"{atom_density:.1e} cm^-3 = {100*atom_density/gas_density:.0f} % of p/kT")
print(f"sticking {sticking}; turn parts: exposure {expose_part}, "
      f"delay {detect_part}, window {window_part}")
print(f"O mean speed {mean_speed:.2e} cm/s, flux {atom_flux:.2e} cm^-2 s^-1")
print(f"refill rate {fill_rate:.0f} /s; run B added removal {removal_b:.0f} /s")
print(f"model N0: A {A['n0']:.3e}, B {B['n0']:.3e} cm^-2")
print(f"dark recombination per incident atom, run A: "
      f"{2*k_true*A['n0']**2/atom_flux:.3f}")
print("t(ms) rpm | S_A err S_B err (counts/s)")
for i, d in enumerate(delays_ms):
    print(f"{d:4.0f} {60e3*detect_part/d:6.0f} | {A['s'][i]:7.1f} "
          f"{A['s_err'][i]:5.1f} {B['s'][i]:7.1f} {B['s_err'][i]:5.1f}")
print("t(ms) | 1000*S^-1/2: A err B err (s^1/2) | residual/err A B")
for i, d in enumerate(delays_ms):
    pulls = [(r["y"][i] - r["fit"][0] - r["fit"][1] * d) / r["y_err"][i]
             for r in (A, B)]
    print(f"{d:4.0f} | {1e3*A['y'][i]:6.2f} {1e3*A['y_err'][i]:5.3f} "
          f"{1e3*B['y'][i]:6.2f} {1e3*B['y_err'][i]:5.3f} | "
          f"{pulls[0]:5.2f} {pulls[1]:5.2f}")
for name, r in runs.items():
    c, m, cov, misfit = r["fit"]
    print(f"{name}: 1000*intercept {1e3*c:.3f} +- {1e3*cov[0,0]**.5:.3f} s^1/2")
    print(f"{name}: 1000*slope {1e3*m:.4f} +- {1e3*cov[1,1]**.5:.4f} s^1/2/ms")
    print(f"{name}: chi2 {misfit:.2f} for {dof} degrees of freedom")
    print(f"{name}: 2kN0 = {r['beta']:.1f} +- {r['beta_err']:.1f} /s")
    print(f"{name}: k = ({r['k']*1e12:.3f} +- {r['k_err']*1e12:.3f})e-12 cm2/s")
    print(f"{name}: N0 = ({r['n_fit']/1e13:.2f} +- {r['n_err']/1e13:.2f})"
          "e13 cm^-2")
print(f"chi2 limit at 0.1 % chance: {limit:.1f}")
print(f"run A, ln S against t: chi2 {first_order_misfit:.0f}")
print(f"slope ratio B/A {slope_ratio:.3f} +- {slope_ratio_err:.3f}; "
      f"spread first-order sites predict {mimic_slope_ratio:.3f}")
print(f"intercept ratio B/A {cut_ratio:.3f} +- {cut_ratio_err:.3f}; "
      f"model N0 ratio A/B {density_ratio:.3f}")
print(f"noise-free misfit chi2: single first-order {single_misfit:.0f}, "
      f"tenfold patches {patch_misfit:.0f}")
print(f"second/first half-life: mixed {mixed_ratio:.2f}, "
      f"slow hopping {hopping_ratio:.2f}")
print(f"slow hopping: largest departure from line {100*hop_departure:.1f} %")
print("shifts of S^-1/2 in run A:")
print(f"incomplete refill: {100*refill_shift(3.0):.3f} % at 3 ms, "
      f"{100*refill_shift(1.0):.1f} % at 1 ms (30000 rpm)")
print(f"viewing window, largest: {100*window_shift:.3f} %")
print(f"background left in, 20 ms: {100*background_shift:.1f} %")
print(f"wall {drift:.0f} K warmer, barrier {barrier} eV: "
      f"slope {100*drift_shift:+.1f} %")
print(f"atomic desorption, {atom_binding:.0f} eV, {attempt:.0e} /s: "
      f"{desorption_rate:.0e} /s")
print("every check passed")
```

Printed output:

```
inputs: k=1.0e-12 cm2/s, sites=1.0e+14 cm^-2
g=1.0e-12 cm2, background=50 counts/s, counting 10 s
gas 10 mTorr, 300 K; O atoms 5.0e+13 cm^-3 = 16 % of p/kT
sticking 0.5; turn parts: exposure 0.25, delay 0.5, window 0.05
O mean speed 6.30e+04 cm/s, flux 7.88e+17 cm^-2 s^-1
refill rate 3938 /s; run B added removal 3938 /s
model N0: A 9.538e+13, B 4.938e+13 cm^-2
dark recombination per incident atom, run A: 0.023
t(ms) rpm | S_A err S_B err (counts/s)
   3  10000 |  3681.4  19.4  1454.1  12.5
   4   7500 |  2920.4  17.4  1254.1  11.6
   6   5000 |  1993.0  14.5   968.1  10.3
   8   3750 |  1428.8  12.4   761.0   9.3
  12   2500 |   848.9   9.7   516.5   7.9
  16   1875 |   550.9   8.1   368.3   6.8
  20   1500 |   388.3   7.0   268.1   6.1
t(ms) | 1000*S^-1/2: A err B err (s^1/2) | residual/err A B
   3 |  16.48 0.043  26.22 0.113 |  0.03  0.15
   4 |  18.50 0.055  28.24 0.131 |  0.52  0.21
   6 |  22.40 0.081  32.14 0.171 | -0.83 -0.44
   8 |  26.46 0.114  36.25 0.222 | -0.04  0.13
  12 |  34.32 0.197  44.00 0.336 | -0.62 -0.68
  16 |  42.61 0.312  52.11 0.483 |  0.57 -0.28
  20 |  50.75 0.457  61.07 0.693 |  0.74  1.18
A: 1000*intercept 10.492 +- 0.063 s^1/2
A: 1000*slope 1.9960 +- 0.0124 s^1/2/ms
A: chi2 2.22 for 5 degrees of freedom
A: 2kN0 = 190.2 +- 2.2 /s
A: k = (0.996 +- 0.012)e-12 cm2/s
A: N0 = (9.55 +- 0.03)e13 cm^-2
B: 1000*intercept 20.200 +- 0.133 s^1/2
B: 1000*slope 2.0026 +- 0.0223 s^1/2/ms
B: chi2 2.23 for 5 degrees of freedom
B: 2kN0 = 99.1 +- 1.7 /s
B: k = (1.003 +- 0.022)e-12 cm2/s
B: N0 = (4.94 +- 0.03)e13 cm^-2
chi2 limit at 0.1 % chance: 20.5
run A, ln S against t: chi2 1021
slope ratio B/A 1.003 +- 0.013; spread first-order sites predict 1.390
intercept ratio B/A 1.925 +- 0.017; model N0 ratio A/B 1.932
noise-free misfit chi2: single first-order 723, tenfold patches 227
second/first half-life: mixed 2.01, slow hopping 2.41
slow hopping: largest departure from line 1.2 %
shifts of S^-1/2 in run A:
incomplete refill: 0.046 % at 3 ms, 2.4 % at 1 ms (30000 rpm)
viewing window, largest: 0.079 %
background left in, 20 ms: -5.8 %
wall 5 K warmer, barrier 0.2 eV: slope +6.5 %
atomic desorption, 2 eV, 1e+13 /s: 3e-21 /s
every check passed
```
